# Zero-point attraction between two Drude half-spaces from coupled surface plasmons: a numerical check

```python
"""Zero-point attraction of two identical Drude half-spaces across a vacuum gap.

Result under test (no retardation, no damping, zero temperature):
    E(D) = -C hbar w_s / (64 pi D^2),   w_s = w_p / sqrt(2),
    C = -8 sum_{n>=1} binom(1/2, 2n) / n^2,
where the n = 1 term alone gives C = 1, the lowest order in the coupling.
D: gap; w_p: bulk plasma frequency; w_s: single-surface plasmon frequency;
k: wavevector along the surface; E: energy per area relative to infinite gap.
Inside the program frequencies are energies hbar*w in eV, lengths are in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

EV = const.e
HBAR_C = const.hbar * const.c / EV * 1e9             # eV nm
TO_MJ_M2 = EV * 1e18 * 1e3                         # eV/nm^2 -> mJ/m^2
TO_MPA = EV * 1e27 / 1e6                           # eV/nm^3 -> MPa

# Rough typical inputs for clean aluminium-like films
plasma = 15.0             # eV
gap = 2.0                 # nm
damping = 0.1             # eV
temperature = 300.0       # K
interband_energy = 1.5    # eV
interband_fraction = 0.3  # share of oscillator strength
plane_shift = 0.1         # nm, outward at each surface
rms_gap = 0.3             # nm, rms variation of the gap
surface = plasma / np.sqrt(2)


# ---- Surface modes from finite elements for div(eps grad phi) = 0, k = 1 ----
def finite_element_modes(scaled_gap, step=0.05, depth=12.0):
    n_metal = round(depth / step)
    n_gap = round(scaled_gap / step)
    n_elements = 2 * n_metal + n_gap
    k_all = np.zeros((n_elements + 1, n_elements + 1))
    k_metal = np.zeros_like(k_all)
    element = (np.array([[1, -1], [-1, 1]]) / step
               + np.array([[2, 1], [1, 2]]) * step / 6)
    for j in range(n_elements):
        k_all[j:j + 2, j:j + 2] += element
        if j < n_metal or j >= n_metal + n_gap:
            k_metal[j:j + 2, j:j + 2] += element
    k_all, k_metal = k_all[1:-1, 1:-1], k_metal[1:-1, 1:-1]
    left, right = n_metal - 1, n_metal + n_gap - 1
    values, vectors = eigh(k_metal, k_all)         # values = (w / w_p)^2
    unit_charge = np.zeros(len(k_all))
    unit_charge[left] = 1.0
    potential = np.linalg.solve(k_all, unit_charge)
    chosen = np.where((values > 1e-6) & (values < 1 - 1e-6))[0]
    n_bulk = int(np.sum(values >= 1 - 1e-6))
    parity = [np.sign(vectors[left, i] * vectors[right, i]) for i in chosen]
    return (values[chosen], parity, n_bulk, 2 * (n_metal - 1),
            potential[left], potential[right])


for scaled_gap in (0.5, 1.0, 2.0):
    squares, parity, n_bulk, n_expected, v_self, v_other = \
        finite_element_modes(scaled_gap)
    coupling = np.exp(-scaled_gap)
    assert len(squares) == 2 and n_bulk == n_expected
    # linear elements carry an error of order step^2
    assert np.allclose(squares, [(1 - coupling) / 2, (1 + coupling) / 2],
                       atol=5e-4)
    assert parity == [-1, 1]
    assert abs(v_self - 0.5) < 5e-4
    assert abs(v_other - coupling / 2) < 5e-4
    if scaled_gap == 1.0:
        fe_low, fe_high = np.sqrt(squares) * plasma

# ---- Ground energy of two coupled quantum oscillators, in units hbar w_s ----
n_basis = 24
lower = np.diag(np.sqrt(np.arange(1, n_basis)), 1)
position = (lower + lower.T) / np.sqrt(2)
single = np.diag(np.arange(n_basis) + 0.5)
identity = np.eye(n_basis)
coupling = np.exp(-1.0)
hamiltonian = (np.kron(single, identity) + np.kron(identity, single)
               + coupling * np.kron(position, position))
ground = np.linalg.eigvalsh(hamiltonian)[0]
assert abs(ground - (np.sqrt(1 + coupling) + np.sqrt(1 - coupling)) / 2) < 1e-7


# ---- Zero-point energy by direct sum over surface modes ----
def mode_sum_energy(distance, strength=1.0):
    def integrand(k):
        x = strength * np.exp(-k * distance)
        shift = np.sqrt(1 + x) + np.sqrt(max(1 - x, 0.0)) - 2
        return k * shift
    value = quad(integrand, 0, 40 / distance, epsabs=1e-14, epsrel=1e-11,
                 limit=400)[0]
    return surface * value / (4 * np.pi)


leading = -surface / (64 * np.pi * gap**2)
weak = 0.02
assert abs(mode_sum_energy(gap, weak) / weak**2 / leading - 1) < 1e-4

binomial, terms = 1.0, []
for m in range(4000):
    binomial *= (0.5 - m) / (m + 1)
    if (m + 1) % 2 == 0:
        terms.append(-8 * binomial / ((m + 1) // 2)**2)
series_factor = sum(terms)
full = mode_sum_energy(gap)
assert abs(full / leading - series_factor) < 1e-6

dz = 1e-3
pressure_numeric = -(mode_sum_energy(gap + dz)
                     - mode_sum_energy(gap - dz)) / (2 * dz)
pressure_leading = -surface / (32 * np.pi * gap**3)
pressure_full = series_factor * pressure_leading
assert abs(pressure_numeric / pressure_full - 1) < 1e-5

# ---- Energy from reflection coefficients at imaginary frequency ----
nodes, weights = np.polynomial.legendre.leggauss(160)
nodes, weights = (nodes + 1) / 2, weights / 2
half_line = (nodes / (1 - nodes))**2               # maps (0,1) to (0,inf)
half_weight = weights * 2 * nodes / (1 - nodes)**3


def wavevector_integral(xi, reflections, distance, hbar_c=np.inf):
    xi = np.asarray(xi, float)[:, None]
    kappa = xi / hbar_c + half_line[None, :] / (2 * distance)
    total = 0.0
    for r in reflections(xi, kappa):
        total = total + np.log1p(-r**2 * np.exp(-2 * kappa * distance))
    return (kappa * total) @ half_weight / (2 * distance)


def reflection_energy(reflections, distance, hbar_c=np.inf, scale=surface):
    xi = scale * half_line
    inner = wavevector_integral(xi, reflections, distance, hbar_c)
    return scale * np.dot(half_weight, inner) / (4 * np.pi**2)


def drude(gamma):
    return lambda xi, kappa: [plasma**2 / (plasma**2 + 2 * xi * (xi + gamma))]


def retarded(xi, kappa, hbar_c=HBAR_C):
    eps = 1 + (plasma / xi)**2
    inside = np.sqrt(kappa**2 + (plasma / hbar_c)**2)
    return [(eps * kappa - inside) / (eps * kappa + inside),
            (kappa - inside) / (kappa + inside)]


local = reflection_energy(drude(0.0), gap)
assert abs(local / full - 1) < 1e-5

# Retarded code: infinite light speed and ideal-mirror limits
fast = 1e5 * HBAR_C
fast_energy = reflection_energy(lambda x, q: retarded(x, q, fast), gap, fast)
assert abs(fast_energy / full - 1) < 1e-4
far = 1e5
far_energy = reflection_energy(retarded, far, HBAR_C, HBAR_C / (2 * far))
mirror = -np.pi**2 * HBAR_C / (720 * far**3)
assert abs(far_energy / mirror - 1) < 2e-3         # finite skin depth remains
retarded_energy = reflection_energy(retarded, gap, HBAR_C)

# ---- Compressible electron gas with a hard wall ----
density = const.epsilon_0 * const.m_e * (plasma * EV / const.hbar)**2 / EV**2
fermi_speed = const.hbar * (3 * np.pi**2 * density)**(1 / 3) / const.m_e
sound = np.sqrt(3 / 5) * fermi_speed * const.hbar / EV * 1e9   # eV nm


def hydrodynamic(xi, k):
    w2 = plasma**2 + xi**2
    decay = np.sqrt(k**2 + w2 / sound**2)
    ratio = (xi**2 + plasma**2 * k / decay) / w2
    return [(1 - ratio) / (1 + ratio)]


# Unknowns: reflection, harmonic potential and screening potential in the metal
for xi_test, k_test in ((3.0, 0.4), (12.0, 2.0)):
    q = np.sqrt(k_test**2 + (plasma**2 + xi_test**2) / sound**2)
    matching = np.array([
        [1.0, 1.0, 1.0],                           # potential
        [k_test, -k_test, -q],                     # electric field
        [0.0, plasma**2 * k_test,
         plasma**2 * q - sound**2 * q * (q**2 - k_test**2)]])  # no wall current
    solution = np.linalg.solve(matching, [1.0, -k_test, 0.0])
    assert abs(solution[0] - hydrodynamic(xi_test, k_test)[0]) < 1e-9
hydro_energy = reflection_energy(hydrodynamic, gap)


# ---- Interband strength, damping, temperature, planes, roughness ----
def interband(xi, kappa):
    chi = plasma**2 * ((1 - interband_fraction) / xi**2
                       + interband_fraction / (xi**2 + interband_energy**2))
    return [chi / (chi + 2)]


interband_result = reflection_energy(interband, gap)
damped = reflection_energy(drude(damping), gap)
thermal = const.k * temperature / EV
matsubara = 2 * np.pi * thermal * np.arange(20000)
contributions = wavevector_integral(matsubara, drude(damping), gap)
contributions[0] *= 0.5
warm = thermal / (2 * np.pi) * np.sum(contributions)
assert abs(warm / damped - 1) < 1e-4

shifted = mode_sum_energy(gap - 2 * plane_shift)
angles = 2 * np.pi * np.arange(64) / 64
local_gaps = gap + np.sqrt(2) * rms_gap * np.cos(angles)
rough = np.mean([mode_sum_energy(d) for d in local_gaps])


def change(value, reference=full):
    return 100 * (value / reference - 1)


print("INPUTS (rough typical values)")
print(f"bulk plasmon energy: {plasma:.1f} eV")
print(f"gap D: {gap:.1f} nm")
print(f"surface plasmon energy: {surface:.3f} eV")
print("MODES at kD = 1")
print(f"lower, formula: {surface*np.sqrt(1-np.exp(-1)):.3f} eV")
print(f"lower, finite elements: {fe_low:.3f} eV")
print(f"upper, formula: {surface*np.sqrt(1+np.exp(-1)):.3f} eV")
print(f"upper, finite elements: {fe_high:.3f} eV")
print(f"pair ground energy, diagonalized: {ground:.6f} hbar*w_s")
print("ENERGY AND PRESSURE")
print(f"series terms n=1,2,3: {terms[0]:.5f}, {terms[1]:.5f}, {terms[2]:.5f}")
print(f"complete factor C, series: {series_factor:.5f}")
print(f"complete factor C, mode integral: {full/leading:.5f}")
print(f"complete factor C, imaginary frequency: {local/leading:.5f}")
print(f"leading energy: {leading:.6f} eV/nm^2")
print(f"leading energy: {leading*TO_MJ_M2:.3f} mJ/m^2")
print(f"complete nonretarded energy: {full*TO_MJ_M2:.3f} mJ/m^2")
print(f"leading pressure: {pressure_leading*TO_MPA:.3f} MPa")
print(f"complete nonretarded pressure: {pressure_full*TO_MPA:.3f} MPa")
print(f"leading Hamaker constant: {3*surface/16:.3f} eV")
print(f"complete Hamaker constant: {3*surface*series_factor/16:.3f} eV")
print("NEGLECTED EFFECTS: change of |E| from complete nonretarded value")
print(f"retardation parameter w_s D/c: {surface*gap/HBAR_C:.4f}")
print(f"retardation: {change(retarded_energy):+.2f} %")
for other_gap in (1.0, 5.0, 10.0):
    other = reflection_energy(retarded, other_gap, HBAR_C)
    percent = change(other, mode_sum_energy(other_gap))
    print(f"retardation at D = {other_gap:.0f} nm: {percent:+.2f} %")
print(f"hydrodynamic length beta/w_p: {sound/plasma:.4f} nm")
print(f"compressible electrons, hard wall: {change(hydro_energy):+.2f} %")
print(f"outward plane shift per surface: {plane_shift:.1f} nm")
print(f"effect of plane shift: {change(shifted):+.2f} %")
print(f"rms gap variation: {rms_gap:.1f} nm")
print(f"effect of gap variation: {change(rough):+.2f} %")
print(f"interband energy: {interband_energy:.1f} eV")
print(f"interband share of strength: {interband_fraction:.1f}")
print(f"effect of interband strength: {change(interband_result):+.2f} %")
print(f"damping energy: {damping:.1f} eV")
print(f"effect of damping: {change(damped):+.2f} %")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy / surface plasmon energy: {thermal/surface:.5f}")
print(f"thermal change at fixed damping: {change(warm, damped):+.4f} %")
print("OK")
```

Output:

```
INPUTS (rough typical values)
bulk plasmon energy: 15.0 eV
gap D: 2.0 nm
surface plasmon energy: 10.607 eV
MODES at kD = 1
lower, formula: 8.433 eV
lower, finite elements: 8.433 eV
upper, formula: 12.405 eV
upper, finite elements: 12.405 eV
pair ground energy, diagonalized: 0.982312 hbar*w_s
ENERGY AND PRESSURE
series terms n=1,2,3: 1.00000, 0.07812, 0.01823
complete factor C, series: 1.11042
complete factor C, mode integral: 1.11042
complete factor C, imaginary frequency: 1.11042
leading energy: -0.013188 eV/nm^2
leading energy: -2.113 mJ/m^2
complete nonretarded energy: -2.346 mJ/m^2
leading pressure: -2.113 MPa
complete nonretarded pressure: -2.346 MPa
leading Hamaker constant: 1.989 eV
complete Hamaker constant: 2.208 eV
NEGLECTED EFFECTS: change of |E| from complete nonretarded value
retardation parameter w_s D/c: 0.1075
retardation: -4.86 %
retardation at D = 1 nm: -1.99 %
retardation at D = 5 nm: -13.08 %
retardation at D = 10 nm: -23.37 %
hydrodynamic length beta/w_p: 0.0665 nm
compressible electrons, hard wall: -10.00 %
outward plane shift per surface: 0.1 nm
effect of plane shift: +23.46 %
rms gap variation: 0.3 nm
effect of gap variation: +7.15 %
interband energy: 1.5 eV
interband share of strength: 0.3
effect of interband strength: -0.77 %
damping energy: 0.1 eV
effect of damping: -0.65 %
temperature: 300 K
thermal energy / surface plasmon energy: 0.00244
thermal change at fixed damping: +0.0001 %
OK
```
